# Why a symmetric charged supercell can miss a small polaron: verification in Python

```python
"""Why a symmetric start can miss a small polaron.
Result under test: the delocalized state of a charged supercell feels no
symmetry-breaking force; its curvature is K*(1 - 4*Er/(N*gap)), so in a large 3D
cell it is a local minimum, and a start must be far enough from it to reach the polaron.
Energy: hopping + K/2 sum u^2 - g sum u*n - A/2 sum n^2
u: bond stretch at a site (nm), n: carrier density on a site, t: hopping (eV),
K: stiffness (eV/nm^2), g: coupling (eV/nm), A: self-term of the functional (eV),
Er = g^2/(2K): relaxation energy (eV), N: number of sites."""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import erfc

t, K, g, a = 0.15, 7000.0, 140.0, 0.30
Er, u_full = g**2 / (2 * K), g / K
rng = np.random.default_rng(4)


def hopping(shape, ts=(t, t, t)):
    size = int(np.prod(shape))
    site = np.arange(size).reshape(shape)
    H = np.zeros((size, size))
    for axis in range(len(shape)):
        i, j = site.ravel(), np.roll(site, -1, axis).ravel()
        np.add.at(H, (i, j), -ts[axis])
        np.add.at(H, (j, i), -ts[axis])
    return H


def lowest(H, V):
    w, v = eigh(H + np.diag(V), subset_by_index=[0, 0])
    return w[0], v[:, 0]**2


def electrons(H, u, A=0.0, n=None):
    """Self-consistent carrier energy and density at fixed ions."""
    if A == 0.0:
        return lowest(H, -g * u)
    mix = 1.0 if A > 0 else 0.3
    for _ in range(20000):
        w, new = lowest(H, -g * u - A * n)
        if np.max(np.abs(new - n)) < 1e-9:
            return w + 0.5 * A * np.sum(new**2), new
        n = n + mix * (new - n)
    raise RuntimeError("density not converged")


def energy(H, u):
    return electrons(H, u)[0] + 0.5 * K * np.sum(u**2)


def force(H, u):
    return g * electrons(H, u)[1] - K * u


def relax(H, u, A=0.0, n=None, held=None):
    """Downhill ionic relaxation; returns energy, density, distortion."""
    u = u.copy()
    for _ in range(20000):
        e, n = electrons(H, u, A, n)
        F = g * n - K * u
        if held is not None:
            F[held] = 0.0
        if np.max(np.abs(F)) < 1e-5:
            return e + 0.5 * K * np.sum(u**2), n, u
        u = u + F / K
    raise RuntimeError("ions not converged")


def curvatures(H, u, h=1e-5):
    M = np.zeros((len(u), len(u)))
    for i in range(len(u)):
        d = np.zeros(len(u))
        d[i] = h
        M[:, i] = -(force(H, u + d) - force(H, u - d)) / (2 * h)
    return np.linalg.eigvalsh(0.5 * (M + M.T))


def one_site(N, value):
    x = np.zeros(N)
    x[0] = value
    return x


def find_pass(H):
    """Hold one bond stretch, relax the rest, find where its force vanishes."""
    N = len(H)

    def state(s):
        u = np.full(N, u_full / N)
        u[0] = s
        return relax(H, u, held=0)

    def held_force(s):
        return g * state(s)[1][0] - K * s
    assert held_force(0.002) < 0 < held_force(0.012)
    s = brentq(held_force, 0.002, 0.012, xtol=1e-9)
    e, n, u = state(s)
    return s, e, n, u


H2, H4, H6 = hopping((2,) * 3), hopping((4,) * 3), hopping((6,) * 3)
N4 = len(H4)

# Force against finite differences of the energy, and its symmetry
u_test = 0.004 * rng.standard_normal(N4)
F_test = force(H4, u_test)
for i in (0, 17, 40):
    d = np.zeros(N4)
    d[i] = 1e-5
    slope = (energy(H4, u_test + d) - energy(H4, u_test - d)) / 2e-5
    assert abs(F_test[i] + slope) < 1e-3
perm = np.roll(np.arange(N4).reshape(4, 4, 4), 1, 0).transpose(1, 2, 0).ravel()
assert np.allclose(force(H4, u_test[perm]), F_test[perm], atol=1e-6)

# Symmetric starts stay symmetric; curvature formula against differences
curv = {}
for shape in [(2,) * 3, (3,) * 3, (4,) * 3, (16,)]:
    H = hopping(shape)
    N, L = len(H), shape[0]
    e, n, u = relax(H, np.zeros(N))
    assert np.ptp(n) < 1e-9
    assert abs(e - (-2 * len(shape) * t - Er / N)) < 1e-8
    gap = 2 * t * (1 - np.cos(2 * np.pi / L))
    formula = 1 - 4 * Er / (N * gap)
    eigs = curvatures(H, u)
    assert abs(eigs[0] / K - formula) < 2e-3 * max(1, abs(formula))
    curv[shape] = (N * gap, eigs[0] / K)
    if shape == (4, 4, 4):
        eig_band = eigs
assert curv[(2,) * 3][1] < 0 < curv[(4,) * 3][1] and curv[(16,)][1] < 0

# Cost and gain of a wide Gaussian packet, by explicit lattice sums
R, M = 3.0, 30
x = np.arange(M) - M // 2
p = np.exp(-x**2 / (2 * R**2))
p /= np.sqrt(np.sum(p**2))
cost = 3 * 2 * t * (1 - np.sum(p * np.roll(p, 1)))
gain = Er * np.sum(p**4)**3
assert abs(cost / (1.5 * t / R**2) - 1) < 0.02   # lattice correction is 1/(8R^2)
assert abs(gain / (Er / ((2 * np.pi)**1.5 * R**3)) - 1) < 1e-3

# Different starts in the small and the large cell
e2_sym = relax(H2, np.zeros(8))[0]
e2_rat, n2_rat, _ = relax(H2, 0.001 * rng.standard_normal(8))
assert n2_rat.max() > 0.8 and e2_rat < e2_sym - 0.1
e_band, n_band, u_band = relax(H4, np.zeros(N4))
rattled = [relax(H4, 0.001 * rng.standard_normal(N4)) for _ in range(5)]
assert all(abs(r[0] - e_band) < 1e-6 for r in rattled)
e_pol, n_pol, u_pol = relax(H4, one_site(N4, u_full))
trap = e_band - e_pol
strong = -Er - 3 * t**2 / Er
assert trap > 0 and n_pol[0] > 0.9 and abs(e_pol - strong) < 0.01
eig_pol = curvatures(H4, u_pol)
assert eig_pol[0] > 0

# The pass and the smallest single-site seed
s_pass, e_pass, n_pass, u_pass = find_pass(H4)
eig_pass = curvatures(H4, u_pass)
assert np.sum(eig_pass < 0) == 1 and e_pass > e_band
barrier = e_pass - e_band
line = [energy(H4, u_band + f * (u_pol - u_band)) - e_band
        for f in np.linspace(0, 1, 101)]
assert max(line) > barrier - 1e-3
low, high = 0.0, u_full
while high - low > 1e-6:
    mid = 0.5 * (low + high)
    if relax(H4, one_site(N4, mid))[1].max() > 0.5:
        high = mid
    else:
        low = mid
seed_min = high
e6_band = relax(H6, np.zeros(216))[0]
e6_pol = relax(H6, one_site(216, u_full))[0]
s6, e6_pass, _, _ = find_pass(H6)

# Density seeds: threshold at frozen ions, then the limit with ions relaxed
delta, flat = one_site(N4, 1.0), np.full(N4, 1 / N4)
low, high = 0.8, 3.0
while high - low > 1e-3:
    mid = 0.5 * (low + high)
    if electrons(H4, np.zeros(N4), mid, delta)[1].max() > 0.3:
        high = mid
    else:
        low = mid
A_seed = high
A_exist = A_seed - 2 * Er
below = relax(H4, one_site(N4, u_full), A_exist - 0.1, delta)[1].max()
above = relax(H4, one_site(N4, u_full), A_exist + 0.1, delta)[1].max()
assert below < 0.05 and above > 0.3
A_mid, A_big = A_seed / 2, A_seed + 0.2
mid_density = relax(H4, np.zeros(N4), A_mid, delta)[1].max()
mid_bond = relax(H4, one_site(N4, u_full), A_mid, delta)[1].max()
big_density = relax(H4, np.zeros(N4), A_big, delta)[1].max()
big_flat = relax(H4, np.zeros(N4), A_big, flat)[1].max()
assert mid_density < 0.05 < 0.8 < mid_bond
assert big_flat < 0.05 < 0.8 < big_density
u_held = g * delta / K      # ions respond once to a density held on one site
e_held = relax(H4, u_held)[0]
assert abs(e_held - e_pol) < 1e-6

# Sizes of neglected effects (rough material inputs)
eps_static, eps_fast, hw, T, morse = 10.0, 3.5, 0.05, 400.0, 15.0
coul = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9      # eV nm


def cube_potential(eta):
    total = -np.pi / eta**2 - 2 * eta / np.sqrt(np.pi)
    for v in itertools.product(range(-5, 6), repeat=3):
        r2 = v[0]**2 + v[1]**2 + v[2]**2
        if r2:
            G2 = 4 * np.pi**2 * r2
            total += erfc(eta * np.sqrt(r2)) / np.sqrt(r2)
            total += 4 * np.pi / G2 * np.exp(-G2 / (4 * eta**2))
    return total


madelung = -cube_potential(1.8)
assert abs(madelung + cube_potential(2.3)) < 1e-6
image = madelung * coul / (2 * eps_static * 4 * a)
mass = sc.hbar**2 / (2 * t * sc.e * (a * 1e-9)**2) / sc.m_e
rydberg = sc.value("Rydberg constant times hc in eV")
alpha = (1 / eps_fast - 1 / eps_static) * np.sqrt(rydberg * mass / hw)
polar = alpha * hw
zero_point = 0.5 * hw * (np.sum(np.sqrt(eig_pol / K))
                         - np.sum(np.sqrt(eig_band / K)))
anharm = 0.5 * K * morse * np.sum(u_pol**3)
Ha = hopping((4,) * 3, (0.25, 0.15, 0.05))
ea_band, _, ua_band = relax(Ha, np.zeros(N4))
trap_aniso = ea_band - relax(Ha, one_site(N4, u_full))[0]
curv_aniso = curvatures(Ha, ua_band)[0] / K
kT = sc.k * T / sc.e
Nv = 2 * (mass * sc.m_e * sc.k * T / (2 * np.pi * sc.hbar**2))**1.5
sites = 1 / (a * 1e-9)**3
margin = trap - polar - zero_point


def free_ratio(E):
    return Nv / (2 * sites) * np.exp(-E / kT)


print(f"Inputs: t = {t} eV, K = {K:.0f} eV/nm^2, g = {g:.0f} eV/nm, a = {a} nm")
print(f"Relaxation energy Er = {Er:.3f} eV; full stretch g/K = {u_full:.4f} nm")
print(f"Stability limit 4*Er = {4 * Er:.2f} eV")
for shape, (ng, c) in curv.items():
    print(f"Cell {shape}: N*gap = {ng:.3f} eV, lowest curvature/K = {c:.3f}")
print(f"2x2x2 symmetric start: E = {e2_sym:.4f} eV")
print(f"2x2x2 rattled 0.001 nm: E = {e2_rat:.4f} eV, max n = {n2_rat.max():.3f}")
print(f"4x4x4 symmetric start: E = {e_band:.4f} eV, max n = {n_band.max():.4f}")
print(f"4x4x4 symmetric bond stretch = {u_band[0]:.6f} nm")
print(f"4x4x4 rattled 0.001 nm, {len(rattled)} runs: highest max n = "
      f"{max(r[1].max() for r in rattled):.4f}")
print(f"4x4x4 local distortion: E = {e_pol:.4f} eV, max n = {n_pol[0]:.4f}")
print(f"Strong-coupling estimate of polaron energy = {strong:.4f} eV")
print(f"Polaron bond stretch = {u_pol[0]:.5f} nm")
print(f"Lowest polaron curvature/K = {eig_pol[0] / K:.3f}")
print(f"Trapping energy, 4x4x4 = {trap:.4f} eV")
print(f"Pass: held stretch = {s_pass:.5f} nm, n there = {n_pass[0]:.3f}")
print(f"Barrier from delocalized side, 4x4x4 = {barrier:.4f} eV")
print(f"Negative curvatures at pass = {np.sum(eig_pass < 0)}")
print(f"Smallest single-site seed = {seed_min:.5f} nm")
for f in (0, 20, 40, 60, 80, 100):
    print(f"Straight path, {f:3d} percent: E - E_deloc = {line[f]:.4f} eV")
print(f"Highest point of straight path = {max(line):.4f} eV")
print(f"6x6x6: trapping = {e6_band - e6_pol:.4f} eV, "
      f"barrier = {e6_pass - e6_band:.4f} eV, pass at {s6:.5f} nm")
print(f"Free density seed survives at frozen ions for A > {A_seed:.3f} eV")
print(f"Localized solution with relaxed ions for A > {A_exist:.3f} eV")
print(f"Max n at A = {A_exist - 0.1:.3f} / {A_exist + 0.1:.3f} eV, "
      f"bond seed: {below:.3f} / {above:.3f}")
print(f"A = {A_mid:.3f} eV: max n, density seed {mid_density:.3f}, "
      f"bond seed {mid_bond:.3f}")
print(f"A = {A_big:.3f} eV: max n, density seed {big_density:.3f}, "
      f"uniform start {big_flat:.3f}")
print(f"A = 0, density held for one ionic step: E = {e_held:.4f} eV")
print(f"Rough inputs: eps_static {eps_static}, eps_fast {eps_fast}, "
      f"phonon {hw} eV, Morse {morse} /nm, T {T:.0f} K")
print(f"Band mass = {mass:.2f} m_e; cubic Madelung constant = {madelung:.4f}")
print(f"Periodic-image energy, 4x4x4 (edge {4 * a:.1f} nm) = {image:.3f} eV")
print(f"Polar coupling alpha = {alpha:.2f}; band state lowered {polar:.3f} eV")
print(f"Zero-point energy, polaron minus band = {zero_point:.3f} eV")
print(f"Trapping energy minus both shifts, which may overlap = {margin:.3f} eV")
print(f"Size of cubic Morse term alone (full Morse bond would break) = {anharm:.3f} eV")
print(f"Hopping 0.25/0.15/0.05 eV: trapping = {trap_aniso:.3f} eV, "
      f"lowest curvature/K = {curv_aniso:.3f}")
print(f"Barrier / phonon energy = {barrier / hw:.2f}; kT = {kT:.4f} eV")
print(f"Free/trapped ratio: {free_ratio(trap):.1e} for full trapping energy, "
      f"{free_ratio(margin):.1e} for reduced")
print("all good")
```

Printed output:

```
Inputs: t = 0.15 eV, K = 7000 eV/nm^2, g = 140 eV/nm, a = 0.3 nm
Relaxation energy Er = 1.400 eV; full stretch g/K = 0.0200 nm
Stability limit 4*Er = 5.60 eV
Cell (2, 2, 2): N*gap = 4.800 eV, lowest curvature/K = -0.167
Cell (3, 3, 3): N*gap = 12.150 eV, lowest curvature/K = 0.539
Cell (4, 4, 4): N*gap = 19.200 eV, lowest curvature/K = 0.708
Cell (16,): N*gap = 0.365 eV, lowest curvature/K = -14.327
2x2x2 symmetric start: E = -1.0750 eV
2x2x2 rattled 0.001 nm: E = -1.5001 eV, max n = 0.960
4x4x4 symmetric start: E = -0.9219 eV, max n = 0.0156
4x4x4 symmetric bond stretch = 0.000313 nm
4x4x4 rattled 0.001 nm, 5 runs: highest max n = 0.0156
4x4x4 local distortion: E = -1.4493 eV, max n = 0.9813
Strong-coupling estimate of polaron energy = -1.4482 eV
Polaron bond stretch = 0.01963 nm
Lowest polaron curvature/K = 0.954
Trapping energy, 4x4x4 = 0.5275 eV
Pass: held stretch = 0.00450 nm, n there = 0.225
Barrier from delocalized side, 4x4x4 = 0.0323 eV
Negative curvatures at pass = 1
Smallest single-site seed = 0.00441 nm
Straight path,   0 percent: E - E_deloc = 0.0000 eV
Straight path,  20 percent: E - E_deloc = 0.0338 eV
Straight path,  40 percent: E - E_deloc = -0.1049 eV
Straight path,  60 percent: E - E_deloc = -0.3301 eV
Straight path,  80 percent: E - E_deloc = -0.4771 eV
Straight path, 100 percent: E - E_deloc = -0.5275 eV
Highest point of straight path = 0.0361 eV
6x6x6: trapping = 0.5427 eV, barrier = 0.0476 eV, pass at 0.00448 nm
Free density seed survives at frozen ions for A > 1.267 eV
Localized solution with relaxed ions for A > -1.533 eV
Max n at A = -1.633 / -1.433 eV, bond seed: 0.016 / 0.874
A = 0.633 eV: max n, density seed 0.016, bond seed 0.988
A = 1.467 eV: max n, density seed 0.992, uniform start 0.016
A = 0, density held for one ionic step: E = -1.4493 eV
Rough inputs: eps_static 10.0, eps_fast 3.5, phonon 0.05 eV, Morse 15.0 /nm, T 400 K
Band mass = 2.82 m_e; cubic Madelung constant = 2.8373
Periodic-image energy, 4x4x4 (edge 1.2 nm) = 0.170 eV
Polar coupling alpha = 5.15; band state lowered 0.257 eV
Zero-point energy, polaron minus band = 0.095 eV
Trapping energy minus both shifts, which may overlap = 0.175 eV
Size of cubic Morse term alone (full Morse bond would break) = 0.397 eV
Hopping 0.25/0.15/0.05 eV: trapping = 0.542 eV, lowest curvature/K = 0.125
Barrier / phonon energy = 0.65; kT = 0.0345 eV
Free/trapped ratio: 5.6e-10 for full trapping energy, 1.5e-05 for reduced
all good
```
